# Why full spin polarization quadruples resistivity in the strong-screening Born limit: test program

```python
"""
Result under test: for an ideally thin, single-valley 2D electron gas with
in-plane charged impurities, Born scattering and strong linear screening,
    resistivity(fully spin polarized) / resistivity(unpolarized) = 4.
Symbols: spins = number of occupied spin species (2 or 1); N1 = density of
states per spin; a = effective Bohr radius; s = k_F a of the unpolarized gas
(equal to 2 k_F / q_TF); Z = impurity charge in units of e.
Limiting law: resistivity = (2 pi / spins^2) (h/e^2) Z^2 n_imp / n.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import jv, yv, struve, y0

hbar, h, e, kB = const.hbar, const.h, const.e, const.k
muB = const.physical_constants["Bohr magneton"][0]

# Inputs: rough values in the regime of a narrow AlAs quantum well
mass_ratio, mass_z_ratio, permittivity, g_factor = 0.2, 1.1, 10.0, 2.0
density, impurity_density = 1e15, 3e13      # m^-2
width, field, temperature = 4.5e-9, 25.0, 0.3
mass = mass_ratio * const.m_e
eps = permittivity * const.epsilon_0
N1 = mass / (2 * np.pi * hbar**2)
a = 4 * np.pi * eps * hbar**2 / (mass * e**2)
quantum = h / e**2


def fermi_k(n, spins):
    return np.sqrt(4 * np.pi * n / spins)


def boltzmann_resistivity(n, spins, screening_spins, points=300):
    """Solve the discretized linear Boltzmann equation on the Fermi circle."""
    k = fermi_k(n, spins)
    angle = 2 * np.pi * np.arange(points) / points
    q = 2 * k * np.abs(np.sin((angle[:, None] - angle[None, :]) / 2))
    potential = 1 / (2 * eps * q / e**2 + screening_spins * N1)
    rate = 2 * np.pi / hbar * impurity_density * N1 * potential**2 / points
    collision = np.diag(rate.sum(axis=1)) - rate
    velocity = hbar * k / mass * np.cos(angle)
    response = np.linalg.lstsq(collision, velocity, rcond=None)[0]
    return 1 / (spins * e**2 * N1 * np.mean(velocity * response))


def born_average(ka, spins, well=0.0, exchange=False, points=400):
    """Angular mean of (N1 U)^2 (1-cos); lengths in units of a, Z = 1."""
    angle = np.pi * (np.arange(points) + 0.5) / points
    q = 2 * ka * np.sin(angle / 2)
    electron_form, impurity_form = np.ones(points), np.ones(points)
    if well > 0:
        z = (np.arange(80) + 0.5) / 80 * well
        weight = 2 * np.sin(np.pi * z / well)**2 / 80
        distance = np.abs(z[:, None] - z[None, :])
        for i, qi in enumerate(q):
            electron_form[i] = weight @ np.exp(-qi * distance) @ weight
            impurity_form[i] = weight @ np.exp(-qi * np.abs(z - well / 2))
    local = q / np.sqrt(q**2 + ka**2) / spins if exchange else 0.0
    u = impurity_form / (q + spins * electron_form * (1 - local))
    return np.mean(u**2 * (1 - np.cos(angle)))


def born_ratio(s, **options):
    return (born_average(np.sqrt(2) * s, 1, **options)
            / born_average(s, 2, **options))


def phase_sum(ka, spins, charge, m_max=9, step=1e-3):
    """Sum over m >= 0 of sin^2(delta_m - delta_{m+1}), radial Numerov
    integration in ln r; positive charge attracts electrons. The potential
    keeps its Thomas-Fermi form at all q, also beyond 2 k_F, where the static
    polarization falls; any bound state is taken as empty."""
    r_start = 1e-4
    x = np.arange(np.log(r_start), np.log(60 / ka), step)
    r = np.exp(x)
    t = spins * r
    near = np.minimum(t, 25.0)
    far = np.maximum(t, 25.0)
    shape = np.where(t < 25,
                     1 - near * np.pi / 2 * (struve(0, near) - y0(near)),
                     1 / far**2 - 9 / far**4 + 225 / far**6)
    m = np.arange(m_max + 1)
    f = m[None, :]**2 + (-2 * charge * shape * r - (ka * r)**2)[:, None]
    left = 1 - step**2 * f / 12
    middle = 2 + 10 * step**2 * f / 12
    wave = np.empty_like(f)
    for i in (0, 1):
        wave[i] = (r[i] / r[0])**m * (1 - 2 * charge * r[i] / (2 * m + 1))
    for i in range(1, len(r) - 1):
        wave[i + 1] = (middle[i] * wave[i] - left[i - 1] * wave[i - 1]) \
            / left[i + 1]
    j = np.searchsorted(r, r[-1] - 1.5 / ka)
    w1, w2 = wave[j], wave[-1]
    x1, x2 = ka * r[j], ka * r[-1]
    delta = np.arctan2(w1 * jv(m, x2) - w2 * jv(m, x1),
                       w1 * yv(m, x2) - w2 * yv(m, x1))
    return np.sum(np.sin(delta[:-1] - delta[1:])**2)


def minority_fraction(B, T):
    """Fill two Zeeman-shifted spin bands at fixed density."""
    half = g_factor * muB * B / 2

    def populations(mu):
        return [N1 * kB * T * np.logaddexp(0, (mu + sign * half) / (kB * T))
                for sign in (1, -1)]
    top = 3 * density / N1 + half
    mu = brentq(lambda v: sum(populations(v)) / density - 1, -top, top,
                xtol=1e-32, rtol=1e-13)
    return populations(mu)[1] / density


# Test: static polarization is flat up to 2 k_F and falls beyond it
for c in (0.2, 0.5, 0.9):
    value = quad(lambda v: 2 * np.sqrt(max(0.0, 1 - v * v)), -1, 1,
                 weight="cauchy", wvar=-c, limit=200)[0]
    assert abs(value / (2 * np.pi * c) - 1) < 1e-5
beyond = quad(lambda v: 2 * np.sqrt(max(0.0, 1 - v * v)) / (v + 1.5), -1, 1)[0]
beyond /= 2 * np.pi * 1.5
assert abs(beyond - (1 - np.sqrt(1 - 1 / 1.5**2))) < 1e-6


# Tests: strong-screening resistivities, their ratio, and its cause
def density_for(s):
    return (s / a)**2 / (2 * np.pi)


n_low = density_for(1e-5)
rho_strong = {g: boltzmann_resistivity(n_low, g, g) for g in (2, 1)}
for g in (2, 1):
    law = 2 * np.pi / g**2 * quantum * impurity_density / n_low
    assert abs(rho_strong[g] / law - 1) < 1e-3
ratio_strong = rho_strong[1] / rho_strong[2]
assert abs(ratio_strong - 4) < 1e-3
ratio_frozen = boltzmann_resistivity(n_low, 1, 2) / rho_strong[2]
assert abs(ratio_frozen - 1) < 1e-3

# Tests: first correction and the weak-screening limit
n_slope = density_for(1e-3)
slope = (1 - boltzmann_resistivity(n_slope, 1, 1)
         / boltzmann_resistivity(n_slope, 2, 2) / 4) / 1e-3
slope_law = 16 / (3 * np.pi) * (2 * np.sqrt(2) - 1)
assert abs(slope / slope_law - 1) < 0.02
n_high = density_for(1e4)
ratio_weak = (boltzmann_resistivity(n_high, 1, 1)
              / boltzmann_resistivity(n_high, 2, 2))
assert abs(ratio_weak - 0.5) < 0.01

# Test: collision matrix against the angular average at the example density
ka = {g: fermi_k(density, g) * a for g in (2, 1)}
s = ka[2]
scale = quantum * impurity_density / density
rho_born = {g: 2 * np.pi * scale * born_average(ka[g], g) for g in (2, 1)}
for g in (2, 1):
    assert abs(boltzmann_resistivity(density, g, g) / rho_born[g] - 1) < 1e-3

# Test: partial waves reproduce Born scattering for small charge;
# averaging both signs removes the correction odd in the charge
small = 0.005
wave_small = {}
for g in (2, 1):
    mean = (phase_sum(ka[g], g, small) + phase_sum(ka[g], g, -small)) / 2
    wave_small[g] = 2 / np.pi * mean / small**2
    born = 2 * np.pi * born_average(ka[g], g)
    assert abs(wave_small[g] / born - 1) < 0.01

# Test: for unit charges near the strong limit Born scattering is too strong
for g in (2, 1):
    k_test = 0.01 * np.sqrt(2 / g)
    for charge in (1, -1):
        assert (2 / np.pi * phase_sum(k_test, g, charge)
                < 2 * np.pi * born_average(k_test, g))
wave_rho = {(g, c): 2 / np.pi * scale * phase_sum(ka[g], g, c)
            for g in (2, 1) for c in (1, -1)}

# Test: field of full polarization
E_F = np.pi * hbar**2 * density / mass
B_full = 2 * E_F / (g_factor * muB)
assert abs(minority_fraction(0.9 * B_full, 0.01) - 0.05) < 1e-3
assert minority_fraction(1.1 * B_full, 0.01) < 1e-6

# Sizes of neglected effects
rho_limit = {g: 2 * np.pi / g**2 * scale for g in (2, 1)}
s_equal = brentq(lambda v: born_ratio(v) - 1, 0.01, 100)
coordinate = quad(lambda v: 2 * v * np.sin(np.pi * v) * np.sin(2 * np.pi * v),
                  0, 1)[0] * width
gap = 3 * np.pi**2 * hbar**2 / (2 * mass_z_ratio * const.m_e * width**2)
orbital = 2 * (e * field * coordinate)**2 / (mass * gap)


def mobility(rho):
    return 1e4 / (density * e * rho)


print(f"in-plane mass = {mass_ratio} m_e, out-of-plane = {mass_z_ratio} m_e")
print(f"relative permittivity = {permittivity}, g-factor = {g_factor}")
print(f"electron density = {density/1e4:.2e} cm^-2")
print(f"impurity density = {impurity_density/1e4:.2e} cm^-2")
print(f"well width = {width*1e9:.1f} nm")
print(f"field = {field:.1f} T, temperature = {temperature:.1f} K")
print(f"effective Bohr radius a = {a*1e9:.3f} nm")
print(f"r_s = {np.sqrt(2)/s:.2f}")
for g, name in ((2, "unpolarized"), (1, "polarized")):
    print(f"{name}: k_F = {fermi_k(density, g)*1e-9:.4f} nm^-1")
    print(f"{name}: q_TF = {g/a*1e-9:.4f} nm^-1")
    print(f"{name}: 2k_F/q_TF = {2*ka[g]/g:.4f}")
print(f"unpolarized Fermi energy = {E_F/e*1e3:.3f} meV")
print(f"full-polarization field (free electrons) = {B_full:.2f} T")
print(f"h/e^2 = {quantum:.1f} ohm")
for g, name in ((2, "unpolarized"), (1, "polarized")):
    print(f"{name}, strong limit Z=1: rho = {rho_limit[g]:.1f} ohm")
    print(f"{name}, strong limit: mobility = "
          f"{mobility(rho_limit[g]):.3e} cm2/Vs")
print(f"strong-limit ratio from collision matrix = {ratio_strong:.5f}")
print(f"ratio with screening held unpolarized = {ratio_frozen:.5f}")
print(f"first-correction slope: matrix {slope:.4f}, law {slope_law:.4f}")
print(f"weak-screening ratio from matrix = {ratio_weak:.4f}")
for value in (0.001, 0.01, 0.1, 1.0):
    print(f"s = {value}: r_s = {np.sqrt(2)/value:.2f}, "
          f"Born ratio = {born_ratio(value):.4f}")
print(f"Born ratio equals 1 at s = {s_equal:.3f}")
for g, name in ((2, "unpolarized"), (1, "polarized")):
    print(f"{name}, Born at example s: rho = {rho_born[g]:.1f} ohm")
    print(f"{name}, Born: k_F x mean free path = "
          f"{2/g*quantum/rho_born[g]:.1f}")
print(f"Born ratio at example s = {born_ratio(s):.3f}")
print(f"small-charge partial-wave ratio = {wave_small[1]/wave_small[2]:.3f}")
print(f"Born ratio with well width = {born_ratio(s, well=width/a):.3f}")
print(f"Born ratio with Hubbard exchange = {born_ratio(s, exchange=True):.3f}")
for g, name in ((2, "unpolarized"), (1, "polarized")):
    excess = rho_limit[g] / (2 / np.pi * scale)
    print(f"{name}: strong-limit Born / unitarity bound = {excess:.2f}")
for c, name in ((1, "attractive"), (-1, "repulsive")):
    print(f"{name} Z=1 partial waves (Thomas-Fermi at all q): rho unpol = {wave_rho[2, c]:.1f} ohm, "
          f"pol = {wave_rho[1, c]:.1f} ohm, "
          f"ratio = {wave_rho[1, c]/wave_rho[2, c]:.3f}")
print(f"orbital mass change (two-subband estimate) = {100*orbital:.2f} %")
print(f"k_B T / E_F = {kB*temperature/E_F:.4f}")
print(f"thermal minority-spin fraction (clean bands) = {minority_fraction(field, temperature):.1e}")
print("tests ok")
```

Output:

```
in-plane mass = 0.2 m_e, out-of-plane = 1.1 m_e
relative permittivity = 10.0, g-factor = 2.0
electron density = 1.00e+11 cm^-2
impurity density = 3.00e+09 cm^-2
well width = 4.5 nm
field = 25.0 T, temperature = 0.3 K
effective Bohr radius a = 2.646 nm
r_s = 6.74
unpolarized: k_F = 0.0793 nm^-1
unpolarized: q_TF = 0.7559 nm^-1
unpolarized: 2k_F/q_TF = 0.2097
polarized: k_F = 0.1121 nm^-1
polarized: q_TF = 0.3779 nm^-1
polarized: 2k_F/q_TF = 0.5932
unpolarized Fermi energy = 1.197 meV
full-polarization field (free electrons) = 20.68 T
h/e^2 = 25812.8 ohm
unpolarized, strong limit Z=1: rho = 1216.4 ohm
unpolarized, strong limit: mobility = 5.131e+04 cm2/Vs
polarized, strong limit Z=1: rho = 4865.6 ohm
polarized, strong limit: mobility = 1.283e+04 cm2/Vs
strong-limit ratio from collision matrix = 3.99988
ratio with screening held unpolarized = 0.99999
first-correction slope: matrix 3.0936, law 3.1040
weak-screening ratio from matrix = 0.5002
s = 0.001: r_s = 1414.21, Born ratio = 3.9876
s = 0.01: r_s = 141.42, Born ratio = 3.8799
s = 0.1: r_s = 14.14, Born ratio = 3.0744
s = 1.0: r_s = 1.41, Born ratio = 1.2590
Born ratio equals 1 at s = 1.704
unpolarized, Born at example s: rho = 879.2 ohm
unpolarized, Born: k_F x mean free path = 29.4
polarized, Born at example s: rho = 2187.5 ohm
polarized, Born: k_F x mean free path = 23.6
Born ratio at example s = 2.488
small-charge partial-wave ratio = 2.488
Born ratio with well width = 2.357
Born ratio with Hubbard exchange = 5.335
unpolarized: strong-limit Born / unitarity bound = 2.47
polarized: strong-limit Born / unitarity bound = 9.87
attractive Z=1 partial waves (Thomas-Fermi at all q): rho unpol = 314.8 ohm, pol = 340.8 ohm, ratio = 1.083
repulsive Z=1 partial waves (Thomas-Fermi at all q): rho unpol = 119.4 ohm, pol = 223.6 ohm, ratio = 1.873
orbital mass change (two-subband estimate) = 1.43 %
k_B T / E_F = 0.0216
thermal minority-spin fraction (clean bands) = 4.3e-11
tests ok
```
